\section{Hole diffusion length and diffusivity from the end currents of a finite base}

\subsection*{Data and problem}

A 4H-SiC p$^+$n diode has an n layer 10 µm thick that ends in an ohmic contact. The readings below were made for this exercise, in the form in which a stochastic transport calculation at one forward bias would yield them, and rounded. Their errors are taken as independent, with the stated standard uncertainties.

\begin{itemize}
\item Distance of the depletion edge from the junction: 0.20 ± 0.05 µm.
\item Excess hole density at that edge, $P$: 1.00 × 10¹³ ± 0.02 × 10¹³ cm$^{-3}$.
\item Hole current density entering the neutral layer, $J_0$: 5.87 ± 0.06 mA/cm$^2$.
\item Hole current density at the contact, $J_W$: 3.49 ± 0.05 mA/cm$^2$.
\end{itemize}

The equilibrium electron density is assumed to be 10¹⁶ cm$^{-3}$, so the injection ratio is 0.001. Find the hole diffusion length $L$, diffusivity $D$ and lifetime $\tau$, with their uncertainties.

\subsection*{Model}

Let $x$ run from the depletion edge ($x=0$) to the contact ($x=W$), with current positive along $+x$. The premises are a steady state, low injection, uniform $D$ and $\tau$, and no hole drift in the neutral layer. With $L^2=D\tau$,
\begin{equation}
\frac{d^2\Delta p}{dx^2}=\frac{\Delta p}{L^2},\qquad \Delta p(0)=P,\qquad \Delta p(W)=0,
\end{equation}
which gives
\begin{equation}
\Delta p(x)=P\,\frac{\sinh[(W-x)/L]}{\sinh(W/L)} .
\end{equation}
From $J_p=-qD\,d\Delta p/dx$, with $u=W/L$,
\begin{equation}
J_0=\frac{qDP}{L}\coth u,\qquad \frac{J_W}{J_0}=\frac{1}{\cosh u}.
\end{equation}
For $W\ll L$, $J_0$ tends to $qDP/W$.

\subsection*{Inversion}

Since $\cosh u$ increases for $u>0$, the current ratio fixes one positive $u$:
\begin{equation}
u=\operatorname{arcosh}\frac{J_0}{J_W},\qquad L=\frac{W}{u},\qquad D=\frac{J_0W\tanh u}{qPu},\qquad \tau=\frac{L^2}{D}.
\end{equation}
The neutral width is $W$ = 9.80 µm, and the fraction of the hole current reaching the contact is 0.595. Hence $u$ = 1.11.

\subsection*{Propagation of errors}

Write $\epsilon_y=\delta y/y$ for a small relative error. Differentiating $\cosh u=J_0/J_W$ gives
\begin{equation}
\frac{\delta u}{u}=g\,(\epsilon_{J_0}-\epsilon_{J_W}),\qquad g=\frac{\coth u}{u}.
\end{equation}
With $s=d\ln\tanh u/d\ln u=2u/\sinh 2u$, the first-order errors are
\begin{align}
\epsilon_L&=\epsilon_W-g\,(\epsilon_{J_0}-\epsilon_{J_W}),\\
\epsilon_D&=\epsilon_W-\epsilon_P+[1-(1-s)g]\,\epsilon_{J_0}+(1-s)g\,\epsilon_{J_W},\\
\epsilon_\tau&=\epsilon_W+\epsilon_P-[1+(1+s)g]\,\epsilon_{J_0}+(1+s)g\,\epsilon_{J_W}.
\end{align}
The last line is $2\epsilon_L-\epsilon_D$. It keeps the correlation between $L$ and $D$, which share data. For independent readings, the variance of each result is the sum of the squared coefficients times the squared relative uncertainties.

Here $g$ = 1.12 and $s$ = 0.488. The results are

\begin{itemize}
\item $L$ = 8.83 ± 0.18 µm,
\item $D$ = 2.60 ± 0.059 cm$^2$/s,
\item $\tau$ = 300 ± 13 ns.
\end{itemize}

The lifetime has the largest relative uncertainty, 4.2 percent, against 2.0 percent for $L$ and 2.3 percent for $D$.

\subsection*{Thin-layer limit}

As $u\to0$, $g\to1/u^2$, $(1-s)g\to2/3$ and $(1+s)g\to2/u^2$. At fixed relative errors of the readings, the uncertainties of $L$ and $\tau$ therefore grow as $(L/W)^2$. That of $D$ stays finite, because
\begin{equation}
\epsilon_D\to\epsilon_W-\epsilon_P+\tfrac13\epsilon_{J_0}+\tfrac23\epsilon_{J_W}.
\end{equation}
A thin layer thus still determines the diffusivity, while its end currents lose the information on recombination.